# Harrison's cancellation when the interfaces are abrupt

**Result and conventions.** Let $x$ be the normal of a planar junction and let $E$ and $\mathbf k_\parallel$ be conserved. One electron mass $m$ in all layers is assumed. Electrode $i=L,R$ has length $L_i$, normal wave number $k_i$ and velocity $v_i=\hbar k_i/m$. Its density of standing waves, per spin at fixed $\mathbf k_\parallel$, is $\rho_i=L_i/(\pi\hbar v_i)$. With $S=\int\kappa\,dx$ across the barrier, smooth WKB states give

$$|M|^2=\frac{e^{-2S}}{4\pi^2\rho_L\rho_R}.$$

The golden rule then gives, with $D=4\pi^2|M|^2\rho_L\rho_R$,

$$j=\frac{2e}{h}\int\!\frac{d^2k_\parallel}{(2\pi)^2}\int\! dE\,D\,[f_L-f_R],\qquad D=e^{-2S}.$$

Here $e>0$, and $j$ counts net electron transfer from $L$ to $R$ as positive.

**Where smoothness enters.** Bardeen's matrix element, for real states and any plane inside the barrier, is

$$|M|=\frac{\hbar^2}{2m}\left|\psi_L\psi_R'-\psi_R\psi_L'\right|.$$

A standing wave has amplitude $\sqrt{2/L_i}$ in a long electrode. If the potential is smooth through the turning point, the WKB connection formula continues this wave into the barrier as

$$|\psi_i|=\sqrt{\frac{k_i}{2L_i\kappa}}\;e^{-\int\kappa\,dx},$$

with the integral starting at the turning point. Hence $|M|^2\propto k_Lk_R/(L_LL_R)$, which $\rho_L\rho_R$ cancels.

**Dropping it.** Put a potential step at each interface and keep WKB inside the oxide. At distance $s$ into the metal, $\psi_i=\sqrt{2/L_i}\,\sin(k_is+\delta_i)$. Matching to a decay rate $\kappa_i$ on the oxide side requires $k_i\cot\delta_i=\kappa_i$, so

$$\psi_i(0)^2=\frac{2}{L_i}\,\frac{k_i^2}{k_i^2+\kappa_i^2}.$$

The smooth formula has $k_i/(2L_i\kappa_i)$ in its place. The ratio of the two is

$$F_i=\frac{4k_i\kappa_i}{k_i^2+\kappa_i^2},\qquad D=F_LF_R\,e^{-2S}.$$

For a fixed potential, $2S$ scales as $1/\hbar$ while $F_i$ is free of $\hbar$. Thus $\ln(F_LF_R)$ is the first correction to $\ln D=-2S$. The lengths $L_i$ still cancel, but the $k_i$ now survive in the prefactor. Since $2-F_i=2(k_i-\kappa_i)^2/(k_i^2+\kappa_i^2)$, each factor is at most 2.

**Size in normal-state Al/Al₂O₃/Pb.** Compiled work functions are 4.31 eV for Al(100) and 4.25 eV for polycrystalline Pb (Tran 2019). The model assumes:

- $m=m_e$, vacuum-level alignment and an oxide electron affinity of 2 eV;
- a linear barrier of thickness 1.5 nm;
- Fermi-level kinetic energies $E_L=$ 12 eV (Al) and $E_R=$ 9.5 eV (Pb).

At the Fermi level and $k_\parallel=0$, $F_i=4\sqrt{E_i\phi_i}/(E_i+\phi_i)$:

| Side | Barrier $\phi_i$ (eV) | $F_i$ |
|---|---|---|
| Al | 2.31 | 1.47 |
| Pb | 2.25 | 1.57 |

The product is 2.32. The barrier's tilt changes the decay rate at the interfaces by a fraction $|\kappa'|/(2\kappa^2)$ of at most 5.8 × 10⁻⁴, which the matching leaves out.

For the zero-bias, low-temperature conductance, set $\varepsilon=\hbar^2k_\parallel^2/2m$ and replace $E_i\to E_i-\varepsilon$, $\phi_i\to\phi_i+\varepsilon$. Because $d^2k_\parallel\propto d\varepsilon$,

$$\frac{G_{\rm abrupt}}{G_{\rm smooth}}=\frac{\int_0^{E_R}F_LF_R\,e^{-2S}\,d\varepsilon}{\int_0^{E_R}e^{-2S}\,d\varepsilon}=2.48.$$

The correction more than doubles the model's conductance. At $k_\parallel=0$ it equals the effect of thinning the oxide by $d\,\ln(F_LF_R)/(2S)=$ 0.054 nm at fixed barrier heights.